# Width of a Pair-Distance Peak After Sharp Truncation at Q: test program

```python
# Result under test: a sharp cut of the scattering sine transform at Q turns
# an isolated delta peak at distance r0 into a peak of full width at half
# maximum W = 2*x1/Q = 3.79/Q, where sin(x1) = x1/2, for Q*r0 >> 1.
# The leading relative correction is sin(2*Q*r0)/(2*Q*r0).
# q: wavevector (1/nm), r: distance (nm), S(q): structure factor,
# F(q) = q*(S(q)-1), G(r) = (2/pi) * integral of F(q)*sin(q*r) over q.
# An isolated peak has area A = N/r0 in G, for N neighbours at r0.
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants

NODES, WEIGHTS = np.polynomial.legendre.leggauss(500)


def grid(upper):
    return 0.5 * upper * (NODES + 1), 0.5 * upper * WEIGHTS


def direction_average(q, distance):
    """Average of exp(i q.r) over all directions, by quadrature."""
    phase = np.outer(np.atleast_1d(q) * distance, NODES)
    return 0.5 * np.cos(phase) @ WEIGHTS


def transform(F_values, q, wq):
    """Truncated sine transform, returned as a function of r."""
    return lambda r: 2 / np.pi * np.sum(wq * F_values * np.sin(q * r))


def sharp_profile(Q, r0, neighbours):
    q, wq = grid(Q)
    F_values = q * neighbours * direction_average(q, r0)
    return transform(F_values, q, wq)


def closed_form(r, Q, r0, area):
    """Peak at r0 minus its image at -r0 (np.sinc(t) = sin(pi t)/(pi t))."""
    near = np.sinc(Q * (r - r0) / np.pi)
    image = np.sinc(Q * (r + r0) / np.pi)
    return area * Q / np.pi * (near - image)


def measure(profile, r0, Q):
    """Width, position and height of the maximum near r0."""
    best = minimize_scalar(lambda s: -profile(r0 + s / Q), bounds=(-1, 1),
                           method="bounded", options={"xatol": 1e-10})
    top = r0 + best.x / Q
    height = profile(top)

    def excess(s):
        return profile(top + s / Q) - height / 2
    right = brentq(excess, 0, np.pi)
    left = brentq(excess, -np.pi, 0)
    return (right - left) / Q, top, height


# Half-height root, its uniqueness, and a Newton iteration for it
x1 = brentq(lambda x: np.sin(x) - x / 2, 1, np.pi)
newton = [2.0]
for _ in range(3):
    x = newton[-1]
    newton.append(x - (np.sin(x) - x / 2) / (np.cos(x) - 0.5))
assert abs(newton[-1] - x1) < 1e-8
x_grid = np.linspace(1e-3, 100, 200001)
above = np.sin(x_grid) / x_grid > 0.5
assert np.all(above == (x_grid < x1))
x_min = brentq(lambda x: np.sin(x) - x * np.cos(x), np.pi, 1.5 * np.pi)
lobe = np.sin(x_min) / x_min
assert abs(lobe - np.min(np.sin(x_grid) / x_grid)) < 1e-6

# Directional average against sin(q r0)/(q r0)
q_test = np.array([3.0, 41.0, 187.0])
assert np.allclose(direction_average(q_test, 0.161),
                   np.sin(q_test * 0.161) / (q_test * 0.161), atol=1e-11)

# Width law and first correction; the remainder is second order in 1/a
correction_rows = []
for Q_r0 in (10.2, 17.3, 30.6, 60.5):
    a = 2 * Q_r0
    w_direct = measure(sharp_profile(Q_r0, 1.0, 1), 1.0, Q_r0)[0]
    relative = w_direct * Q_r0 / (2 * x1) - 1
    predicted = np.sin(a) / a
    assert abs(relative - predicted) < 10 / a**2
    correction_rows.append((Q_r0, w_direct * Q_r0, relative, predicted))

# Worked example: Si-O in amorphous SiO2 (rough typical inputs)
r_SiO, N_SiO, Q = 0.161, 4, 200.0
area = N_SiO / r_SiO
profile = sharp_profile(Q, r_SiO, N_SiO)
for r in (0.12, 0.155, 0.161, 0.17, 0.20):
    assert abs(profile(r) - closed_form(r, Q, r_SiO, area)) < 1e-7 * area * Q
width_law = 2 * x1 / Q
width, top, height = measure(profile, r_SiO, Q)
a = 2 * Q * r_SiO
assert abs(width / width_law - 1 - np.sin(a) / a) < 10 / a**2
low = minimize_scalar(lambda s: profile(r_SiO + s / Q), bounds=(3.2, 6),
                      method="bounded")
lobe_direct = low.fun / height
assert abs(lobe_direct - lobe) < 2 / a

# A slowly damped straight line passes through the cut unchanged
q, wq = grid(Q)
r_line, w_line = grid(1.2)
damping = 25.0
line = r_line * np.exp(-damping * r_line**2)
F_line = np.sin(np.outer(q, r_line)) @ (w_line * line)
line_back = transform(F_line, q, wq)(r_SiO)
assert abs(line_back - r_SiO * np.exp(-damping * r_SiO**2)) < 1e-9

# Neglected effects: spread of distances, blur of q, neighbouring O-O peak
sigma_SiO, blur = 0.005, 0.005
r_OO, N_OO, sigma_OO = 0.263, 6, 0.009
b_Si, b_O = 4.1, 5.8
area_ratio = ((2 / 3) * b_O**2 * N_OO / r_OO) / (
    2 * (1 / 3) * b_Si * b_O * N_SiO / r_SiO)


def spread_F(distance, sigma):
    return np.sin(q * distance) * np.exp(-(q * sigma)**2 / 2)


t, wt = np.polynomial.hermite_e.hermegauss(60)
wt = wt / wt.sum()
spread_profile = transform(spread_F(r_SiO, sigma_SiO), q, wq)
for r in (0.15, 0.161, 0.175):
    averaged = np.sum(wt * closed_form(r, Q, r_SiO + sigma_SiO * t, 1.0))
    assert abs(averaged - spread_profile(r)) < 1e-7 * Q
blurred = np.sin(np.outer(q * r_SiO, 1 + blur * t)) @ wt
assert np.allclose(blurred, spread_F(r_SiO, blur * r_SiO), atol=1e-10)

width_spread, _, height_spread = measure(spread_profile, r_SiO, Q)
width_blur = measure(transform(blurred, q, wq), r_SiO, Q)[0]
F_both = spread_F(r_SiO, sigma_SiO) + area_ratio * spread_F(r_OO, sigma_OO)
width_both = measure(transform(F_both, q, wq), r_SiO, Q)[0]
width_gauss = 2 * np.sqrt(2 * np.log(2)) * sigma_SiO
width_squares = np.hypot(width, width_gauss)
assert width_spread > width and width_spread > width_gauss
bohr_nm = physical_constants["Bohr radius"][0] * 1e9

print("Newton iterates for x1:", " ".join(f"{v:.6f}" for v in newton))
print(f"half-height root x1 = {x1:.6f}")
print(f"width constant 2*x1 = {2 * x1:.6f}")
print(f"slope of sin(x)/x at x1 = {(np.cos(x1) - 0.5) / x1:.5f}")
print(f"first minimum at x = {x_min:.5f}, relative depth = {lobe:.5f}")
print("Q*r0 | direct W*Q | relative excess | sin(2Qr0)/(2Qr0)")
for row in correction_rows:
    print(f"{row[0]:.1f} | {row[1]:.5f} | {row[2]:+.5f} | {row[3]:+.5f}")
print("Example: Si-O in amorphous SiO2")
print(f"r0 = {r_SiO:.3f} nm, neighbours = {N_SiO}, Q = {Q:.0f} 1/nm")
print(f"Q*r0 = {Q * r_SiO:.2f}, 2*Q*r0 = {a:.2f}")
print(f"width from 2*x1/Q = {width_law:.5f} nm")
print(f"same width in bohr = {width_law / bohr_nm:.4f} bohr")
print(f"width from direct transform = {width:.5f} nm")
print(f"relative excess, direct = {width / width_law - 1:+.5f}")
print(f"relative excess, first order = {np.sin(a) / a:+.5f}")
print(f"position of maximum = {top:.5f} nm")
print(f"height per unit area, direct = {height / area:.3f} 1/nm")
print(f"height per unit area, Q/pi = {Q / np.pi:.3f} 1/nm")
print(f"first minimum on far side at r = {r_SiO + low.x / Q:.5f} nm")
print(f"its depth relative to peak = {lobe_direct:.4f}")
for Q_other in (100.0, 400.0):
    w_other = measure(sharp_profile(Q_other, r_SiO, N_SiO), r_SiO, Q_other)[0]
    print(f"Q = {Q_other:.0f} 1/nm: law {2 * x1 / Q_other:.5f} nm, "
          f"direct {w_other:.5f} nm")
print("Neglected effects at the example's Q")
print(f"Si-O spread sigma = {sigma_SiO:.3f} nm, own width = "
      f"{width_gauss:.5f} nm")
print(f"width, truncation and spread = {width_spread:.5f} nm")
print(f"root of summed squares, for comparison = {width_squares:.5f} nm")
print(f"height per unit area with spread = {height_spread:.3f} 1/nm")
print(f"relative q blur = {blur:.3f}, width with blur only = "
      f"{width_blur:.5f} nm")
print(f"O-O: r = {r_OO:.3f} nm, sigma = {sigma_OO:.3f} nm, "
      f"neighbours = {N_OO}")
print(f"scattering lengths: Si {b_Si:.1f} fm, O {b_O:.1f} fm")
print(f"O-O to Si-O peak area ratio = {area_ratio:.3f}")
print(f"width, truncation, spread and O-O = {width_both:.5f} nm")
print(f"Q where truncation width equals spread width = "
      f"{2 * x1 / width_gauss:.1f} 1/nm")
print("verified")
```

Running it gives:

```
Newton iterates for x1: 2.000000 1.900996 1.895512 1.895494
half-height root x1 = 1.895494
width constant 2*x1 = 3.790989
slope of sin(x)/x at x1 = -0.43209
first minimum at x = 4.49341, relative depth = -0.21723
Q*r0 | direct W*Q | relative excess | sin(2Qr0)/(2Qr0)
10.2 | 3.99934 | +0.05496 | +0.04901
17.3 | 3.77356 | -0.00460 | -0.00123
30.6 | 3.73106 | -0.01581 | -0.01631
60.5 | 3.82280 | +0.00839 | +0.00825
Example: Si-O in amorphous SiO2
r0 = 0.161 nm, neighbours = 4, Q = 200 1/nm
Q*r0 = 32.20, 2*Q*r0 = 64.40
width from 2*x1/Q = 0.01895 nm
same width in bohr = 0.3582 bohr
width from direct transform = 0.01926 nm
relative excess, direct = +0.01606
relative excess, first order = +0.01553
position of maximum = 0.16100 nm
height per unit area, direct = 62.673 1/nm
height per unit area, Q/pi = 63.662 1/nm
first minimum on far side at r = 0.18380 nm
its depth relative to peak = -0.2179
Q = 100 1/nm: law 0.03791 nm, direct 0.03881 nm
Q = 400 1/nm: law 0.00948 nm, direct 0.00948 nm
Neglected effects at the example's Q
Si-O spread sigma = 0.005 nm, own width = 0.01177 nm
width, truncation and spread = 0.02073 nm
root of summed squares, for comparison = 0.02257 nm
height per unit area with spread = 53.871 1/nm
relative q blur = 0.005, width with blur only = 0.01930 nm
O-O: r = 0.263 nm, sigma = 0.009 nm, neighbours = 6
scattering lengths: Si 4.1 fm, O 5.8 fm
O-O to Si-O peak area ratio = 1.299
width, truncation, spread and O-O = 0.02036 nm
Q where truncation width equals spread width = 322.0 1/nm
verified
```
